Resolution of the inversion for a desorption energy distribution

**Premises and conventions**

Energies E are molar, T is the absolute temperature and R is the gas constant.

1. The sites are independent. A site of energy E > 0 loses its molecule with the first-order rate constant k = ν exp(−E/(RT)). The prefactor ν is the same for all sites and independent of T. Desorbed molecules do not return.
2. The temperature rises linearly, T = βt with β > 0, and every site is occupied at T = 0.
3. P(E) dE is the fraction of sites with energies between E and E + dE. P is bounded, with upper bound P_max, and is set to zero for E ≤ 0.
4. Θ is the occupied fraction of all sites, and r = −dΘ/dt is the desorption rate per site. Hence r/β = −dΘ/dT.

E*(T) denotes the energy whose desorption peak lies at T. Further abbreviations are

x = E*/(RT), u = (E − E*)/(RT), g(u) = exp(−u − exp(−u)).

The function g is the Gumbel density. Euler's constant is written γ; its value is 0.577.

**Statement**

(a) The energy E* is the unique positive solution of x exp(x) = νT/β, and

dE*/dT = (E*/T)(x + 2)/(x + 1).

(b) For x → ∞ at fixed u, the survival probability of a site at T tends to

S = exp(−exp(−(E − E*)/(RT))).

(c) The inversion estimate P_est(E*) = (r/β)/(dE*/dT) satisfies

|P_est(E*) − ∫ P(E* + RTu) g(u) du| ≤ P_max ε(x), with ε(x) → 0 for x → ∞.

The integral runs over all real u. Up to this error, the estimate is the true distribution averaged with a Gumbel kernel, whose mean lies γRT above E* and whose standard deviation is (π/√6)RT, or 1.28 RT.

(d) If P′ also obeys |P′(E₁) − P′(E₂)| ≤ C|E₁ − E₂| for all real E₁ and E₂, the average in (c) differs from P(E* + γRT) by at most Cπ²(RT)²/12.

(e) A single sharp level E₀ is returned by the inversion as a peak of finite width. In the limit of large E₀/(RT₀), where T₀ is its peak temperature, the returned peak has its maximum at E₀, its mean at E₀ − γRT₀ and the standard deviation (π/√6)RT₀.

**Proof of (a): the energy scale**

The survival probability of a site obeys dS/dT = −(k/β)S, so that

S(E,T) = exp(−A), A = (ν/β) ∫₀ᵀ exp(−E/(RT′)) dT′.

The desorption rate of this site is kS. Its logarithmic derivative is

d ln(kS)/dT = E/(RT²) − (ν/β) exp(−E/(RT)).

The first term falls with T from infinity to zero, and the second grows with T from zero. The derivative therefore changes sign once, from plus to minus, and the rate has one maximum. Setting the derivative to zero at E = E* and multiplying by T gives

x exp(x) = νT/β.

The left side increases from 0 to infinity for x > 0, so each T has one E*. The logarithm of this equation is ln x + x = ln(νT/β). Differentiation gives (1 + 1/x) dx/dT = 1/T, hence dx/dT = x/(T(x + 1)). With E* = RTx,

dE*/dT = Rx + RT dx/dT = Rx(x + 2)/(x + 1).

Since Rx = E*/T, this is the stated slope. It is positive, so E* and T determine each other.

**Proof of (b): the survival probability**

Write z = E/(RT) = x + u and J = ∫₀ᵀ exp(−E/(RT′)) dT′. Because

d/dT′ [(RT′²/E) exp(−E/(RT′))] = (1 + 2RT′/E) exp(−E/(RT′)),

integration from 0 to T gives

T exp(−z)/z = J + (2R/E) ∫₀ᵀ T′ exp(−E/(RT′)) dT′.

The last term is positive, and it is smaller than (2RT/E)J = 2J/z because T′ < T inside the interval. Hence

T exp(−z)/(z + 2) < J < T exp(−z)/z.

By (a), ν/β = (x/T) exp(x). Multiplying the bounds by this factor gives

[x/(x + u + 2)] exp(−u) < A < [x/(x + u)] exp(−u), for u > −x.

Both fractions tend to 1 for x → ∞ at fixed u. Thus A → exp(−u) and S → exp(−exp(−u)), which is (b). Sites well above E* on the scale RT are still occupied, and sites well below it are empty.

**Proof of (c): the kernel**

Summing the losses of all sites gives

r/β = ∫ P(E) (ν/β) exp(−E/(RT)) S(E,T) dE.

Here (ν/β) exp(−E/(RT)) = (x/T) exp(−u), and dE = RT du. Therefore

r/β = (E*/T) ∫ P(E* + RTu) exp(−u − A) du.

Division by the slope from (a) leaves

P_est(E*) = ∫ P(E* + RTu) K(u) du, K(u) = [(x + 1)/(x + 2)] exp(−u − A) for u > −x.

Set K = 0 for u ≤ −x. The substitution T′ = Ts turns A into x exp(x) ∫₀¹ exp(−(x + u)/s) ds, so K depends on x and u alone. Define

ε(x) = ∫ |K(u) − g(u)| du.

Since 0 ≤ P ≤ P_max, the inequality in (c) follows.

It remains to show that ε(x) → 0. By (b), K(u) → g(u) at each u. For u ≥ 0, both K and g are at most exp(−u). For −x < u < 0 and x ≥ 1, the lower bound on A gives A > exp(−u)/3, because x + u + 2 < x + 2 ≤ 3x. Both functions are then at most exp(−u − exp(−u)/3). This bound also holds for u ≤ −x, where K = 0. With y = exp(−u), its integral over negative u is ∫₁^∞ exp(−y/3) dy, which is finite. The dominated convergence theorem gives ε(x) → 0.

The moments of g follow from the same substitution. For s < 1,

∫ exp(su) g(u) du = ∫₀^∞ y^(−s) exp(−y) dy = Γ(1 − s).

At s = 0 this equals 1, so g is normalised. The first and second derivatives of ln Γ(1 − s) at s = 0 are γ and π²/6. They are the mean and the variance of u. Multiplication by RT converts them to the energy offset γRT and the standard deviation (π/√6)RT.

**Proof of (d): the value at the shifted energy**

Let m = E* + γRT and h = RT(u − γ). The condition on P′ gives

|P(m + h) − P(m) − P′(m)h| ≤ Ch²/2.

Averaging with g removes the linear term, since the mean of h is zero. The mean of h² is π²(RT)²/6, so the remaining difference is at most Cπ²(RT)²/12.

Together with (c), this shows that P_est(E*) differs from P(E* + γRT) by at most P_max ε(x) + Cπ²(RT)²/12.

**Proof of (e): a sharp level**

For a single level E₀, the definition of the estimate gives P_est dE* = (r/β) dT. The part of the returned distribution below E*(T) is therefore the desorbed fraction 1 − S(E₀,T).

Keep T₀ fixed, let ν/β → ∞, and put w = (E* − E₀)/(RT₀) with w fixed. Then E*/E₀ = 1 + w/x₀, where x₀ = E₀/(RT₀) → ∞. From (a), d ln E*/d ln T = (x + 2)/(x + 1) > 1. Hence |ln(T/T₀)| ≤ |ln(1 + w/x₀)|, and T/T₀ → 1. It follows that u = (E₀ − E*)/(RT) = −wT₀/T → −w.

The bounds in the proof of (b) now give 1 − S → 1 − exp(−exp(w)). The derivative with respect to w is exp(w − exp(w)) = g(−w). This density has its maximum at w = 0, mean −γ and standard deviation π/√6. Its slower decay lies on the side of low E*.

**Numerical illustration: ammonia on acid sites of γ-alumina**

The system is a model gate-oxide film of γ-alumina with ammonia on its acid sites. The heating rate is 0.5 K/s, and the inversion is evaluated at 500 K. The prefactor is assumed to be ν = 10¹³ s⁻¹. The assumed distribution is

P(E) = [1 + cos(π(E − E_m)/W)]/(2W) for |E − E_m| < W, and zero elsewhere,

with assumed centre E_m = 150 kJ/mol and assumed half-width W = 40 kJ/mol. Its maximum is P_max = 1/W, and (d) holds with C = π²/(2W³).

The ramp starts at T_i = 300 K with all sites occupied. The survival probability is then S(E,T)/S(E,T_i). By the upper bound on J, taken at the lowest energy E_m − W, this raises the rate relative to a start at T = 0 by a fraction of at most 9.6 × 10⁻⁶. The values below use the start at T = 0.

Energy scale:
• x = 33.3
• E* = 138.6 kJ/mol
• dE*/dT = 0.285 kJ/(mol K)

Resolution:
• RT = 4.16 kJ/mol
• mean offset γRT = 2.40 kJ/mol
• standard deviation (π/√6)RT = 5.33 kJ/mol

Integrating the losses of all model sites, with the integral in A evaluated in full, gives r/β = 0.00610 K⁻¹. The inversion then returns

P_est(E*) = (r/β)/(dE*/dT) = 0.0214 mol/kJ.

The Gumbel average of the assumed distribution is 0.0211 mol/kJ. The bound in (c) has ε(x) = 0.023, which permits a difference of 5.6 × 10⁻⁴ mol/kJ between these two values.

The assumed distribution itself has the values P(E*) = 0.0203 mol/kJ and P(E* + γRT) = 0.0220 mol/kJ. The estimate lies closer to the second value, so in this model assigning it to E* + γRT reduces the error.